# Ground state of a two-dimensional electron bound to an edge dislocation: a numerical check

```python
"""
Result under test: the lowest level of a two-dimensional electron in the
edge-dislocation potential p*cos(theta)/r lies near, but measurably above,
the posed value -0.139 * 2 m p^2/hbar^2.

Symbols: m mass, p dipole strength (energy*length), a = hbar^2/(2 m p) length
unit, p/a = 2 m p^2/hbar^2 energy unit. In these units H = -Laplacian + cos(theta)/r.
Road 1: Laguerre (Sturmian) matrix whose eigenvalue is kappa, with E = -kappa^2.
Road 2: finite differences in s = ln(r) and theta.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import eval_genlaguerre, expit, gammaln, k1


# ---------- elastic field of the edge dislocation ----------
x, y, r, kap = sp.symbols("x y r kappa", positive=True)
b, nu = sp.symbols("b nu", positive=True)
rr = x**2 + y**2
ux = b/(2*sp.pi)*(sp.atan(y/x) + x*y/(2*(1 - nu)*rr))
uy = -b/(2*sp.pi)*((1 - 2*nu)/(4*(1 - nu))*sp.log(rr)
                   + (x**2 - y**2)/(4*(1 - nu)*rr))
dilatation = sp.diff(ux, x) + sp.diff(uy, y)
claimed = -b*(1 - 2*nu)/(2*sp.pi*(1 - nu))*y/rr
assert sp.simplify(dilatation - claimed) == 0
for u, q in ((ux, x), (uy, y)):
    balance = ((1 - 2*nu)*(sp.diff(u, x, 2) + sp.diff(u, y, 2))
               + sp.diff(dilatation, q))
    assert sp.simplify(balance) == 0
grad_ux = sp.lambdify((x, y, b, nu), (sp.diff(ux, x), sp.diff(ux, y)), "numpy")
ang = 2*np.pi*(np.arange(400) + 0.5)/400
gx, gy = grad_ux(np.cos(ang), np.sin(ang), 1.0, 0.3)
closure = np.mean(-gx*np.sin(ang) + gy*np.cos(ang))*2*np.pi
assert abs(closure - 1.0) < 1e-10

# ---------- differential equation of the basis functions ----------
for n, m in ((0, 0), (2, 0), (1, 1), (3, 2)):
    S = r**m*sp.exp(-kap*r)*sp.assoc_laguerre(n, 2*m, 2*kap*r)
    left = -(sp.diff(S, r, 2) + sp.diff(S, r)/r - m**2*S/r**2) + kap**2*S
    assert sp.simplify(left - kap*(2*n + 2*m + 1)*S/r) == 0


def radial_overlap(n, n2, m):
    """Closed form of the overlap of channel m (index n) with m+1 (index n2)."""
    log_size = 0.5*(gammaln(n + 2*m + 1) - gammaln(n + 1)
                    + gammaln(n2 + 1) - gammaln(n2 + 2*m + 3))
    factor = np.where(n2 >= n, 2*m + 1, np.where(n2 == n - 1, -n, 0))
    return np.exp(log_size)*factor


def radial_function(n, m, t):
    norm = np.exp(0.5*(gammaln(n + 1) - gammaln(n + 2*m + 1)))
    return norm*t**m*np.exp(-t/2)*eval_genlaguerre(n, 2*m, t)


for n, n2, m in ((0, 0, 0), (2, 5, 0), (4, 3, 1), (5, 2, 1), (3, 3, 2)):
    direct = quad(lambda t: radial_function(n, m, t)
                  * radial_function(n2, m + 1, t), 0, 100, limit=300)[0]
    assert abs(direct - radial_overlap(n, n2, m)) < 1e-7
for n, n2, m in ((2, 2, 1), (2, 4, 1), (0, 3, 0)):
    direct = quad(lambda t: radial_function(n, m, t)
                  * radial_function(n2, m, t), 0, 100, limit=300)[0]
    assert abs(direct - (n == n2)) < 1e-7


def matrix_levels(n_radial, m_max):
    """Two lowest even levels from n_radial functions in channels 0..m_max."""
    size = n_radial*(m_max + 1)
    mat = np.zeros((size, size))
    n = np.arange(n_radial)
    for m in range(m_max):
        block = radial_overlap(n[:, None], n[None, :], m)
        block = block*(np.sqrt(0.5) if m == 0 else 0.5)
        block = block/np.sqrt(np.outer(2*n + 2*m + 1, 2*n + 2*m + 3))
        i, j = m*n_radial, (m + 1)*n_radial
        mat[i:i + n_radial, j:j + n_radial] = block
        mat[j:j + n_radial, i:i + n_radial] = block.T
    top = eigh(mat, eigvals_only=True, subset_by_index=[size - 2, size - 1])
    return -top[::-1]**2


def grid_once(radial_potential, n_s, n_t, sigma):
    """Levels 0 and 1, mean radius and mean potential on one (s, theta) grid."""
    s0, s1 = np.log(1e-3), np.log(80.0)
    hs, ht = (s1 - s0)/n_s, np.pi/n_t
    radius = np.exp(s0 + hs*(np.arange(n_s) + 0.5))
    theta = ht*(np.arange(n_t) + 0.5)
    ds, dt = np.full(n_s, 2.0), np.full(n_t, 2.0)
    ds[0], ds[-1] = 1.0, 3.0
    dt[0] = dt[-1] = 1.0
    Ks = diags([-np.ones(n_s - 1), ds, -np.ones(n_s - 1)], [-1, 0, 1])/hs**2
    Kt = diags([-np.ones(n_t - 1), dt, -np.ones(n_t - 1)], [-1, 0, 1])/ht**2
    pot = np.outer(radial_potential(radius), np.cos(theta)).ravel()
    R = np.repeat(radius, n_t)
    A = kron(Ks, identity(n_t)) + kron(identity(n_s), Kt) + diags(R**2*pot)
    val, vec = eigsh(A.tocsc(), k=2, M=diags(R**2).tocsc(), sigma=sigma,
                     which="LM", v0=np.ones(n_s*n_t))
    order = np.argsort(val)
    weight = vec[:, order[0]]**2*R**2
    weight = weight/weight.sum()
    return np.array([val[order[0]], val[order[1]],
                     np.sum(weight*R), np.sum(weight*pot)])


def grid_solve(radial_potential, sigma=-0.3):
    """Second-order extrapolation from two grids."""
    coarse = grid_once(radial_potential, 300, 20, sigma)
    fine = grid_once(radial_potential, 600, 40, sigma)
    return fine + (fine - coarse)/3


# ---------- the level by both roads ----------
hand = matrix_levels(1, 1)[0]
assert abs(hand + 1/12) < 1e-12
sizes = (15, 30, 60, 120)
ladder = [matrix_levels(N, 12) for N in sizes]
E_N = np.array([lev[0] for lev in ladder])
assert hand > E_N[0] and np.all(np.diff(E_N) < 0)
ratio = (E_N[1] - E_N[2])/(E_N[2] - E_N[3])
assert 3.2 < ratio < 4.8      # error falling as N^-2 gives 4 for large N
E0, E1 = ladder[3] + (ladder[3] - ladder[2])/3
shift_m = matrix_levels(60, 8)[0] - E_N[2]
assert abs(shift_m) < 1e-6
bare = grid_solve(lambda q: 1/q)
assert abs(bare[0] - E0) < 1e-4 and abs(bare[1] - E1) < 1e-4

posed = -0.139                # value named in the exercise, not a result
disagreement = abs(bare[0] - E0)
print("Energies in units of 2mp^2/hbar^2, lengths in a = hbar^2/(2mp)")
print(f"two-function energy: {hand:.5f}")
for N, e in zip(sizes, E_N):
    print(f"matrix energy, N = {N} radial functions, m = 0..12: {e:.6f}")
print(f"ratio of successive shifts on doubling N: {ratio:.2f}")
print(f"shift from m_max 12 to 8 at N = 60: {shift_m:.1e}")
print(f"ground level, extrapolated: {E0:.5f}; kappa: {np.sqrt(-E0):.4f}")
print(f"ground level, independent grid: {bare[0]:.5f}")
print(f"disagreement of the two methods: {disagreement:.1e}")
print(f"level minus posed {posed}: {E0 - posed:.5f} "
      f"({100*abs(E0/posed - 1):.2f} %)")
assert E0 - posed > 10*disagreement     # the posed third decimal is excluded
assert abs(E0/posed - 1) < 0.02         # the posed value is still near

assert abs(bare[3] - 2*bare[0]) < 1e-3
double = grid_solve(lambda q: 2/q, sigma=-1.2)
assert abs(double[0]/bare[0] - 4) < 5e-3
print(f"second even level, matrix: {E1:.5f}; grid: {bare[1]:.5f}")
print(f"mean radius: {bare[2]:.3f} a; mean potential: {bare[3]:.4f}")
print(f"energy ratio when p is doubled (grid): {double[0]/bare[0]:.4f}")

# ---------- In2O3 channel, rough typical parameters ----------
h2_2me = const.hbar**2/(2*const.m_e)/const.e*1e18       # eV nm^2
e2_eps0 = const.e/const.epsilon_0*1e9                  # eV nm
mass, defpot, burgers, poisson = 0.2, 5.0, 0.9, 0.3
eps_r, gap, temp = 9.0, 2.9, 300.0
kT = const.k*temp/const.e


def dipole(D, bv, pr):
    return D*bv*(1 - 2*pr)/(2*np.pi*(1 - pr))


p = dipole(defpot, burgers, poisson)
a = h2_2me/mass/p
unit = p/a
E_eV, r_nm = E0*unit, bare[2]*a
print("In2O3 channel, rough inputs:")
print(f"mass {mass} m_e; D {defpot} eV; b {burgers} nm; nu {poisson}")
print(f"relative permittivity {eps_r}; gap {gap} eV; T {temp:.0f} K")
print(f"p: {p:.4f} eV nm; a: {a:.4f} nm; energy unit: {unit:.4f} eV")
print(f"ideal ground level: {E_eV:.4f} eV; mean radius: {r_nm:.3f} nm")

# ---------- neglected effects ----------
for part in (0.25, 0.5):
    c = part*burgers/a
    soft = grid_solve(lambda q: q/(q*q + c*c))[0]
    assert E0 < soft
    print(f"level with core smoothed over {part*burgers:.3f} nm: "
          f"{soft*unit:.4f} eV")


def screening(density, m_rel, eps):
    """Chemical potential (eV) and inverse screening length (1/nm)."""
    pref = (m_rel/h2_2me*kT)**1.5/(2*np.pi**2)

    def integrals(eta):
        t = np.linspace(0, np.sqrt(max(eta, 0) + 40), 40001)
        f = expit(eta - t*t)
        step = t[1]
        return (pref*np.sum(2*t*t*f)*step,
                pref*np.sum(2*t*t*f*(1 - f))*step)

    eta = brentq(lambda z: integrals(z)[0]/density - 1, -20, 1000)
    return eta*kT, np.sqrt(e2_eps0/eps*integrals(eta)[1]/kT)


# the screened dipole solves Laplacian V = k^2 V and joins 1/r at the origin
k_test, r_test, h = 0.7, 1.3, 1e-3
g = [k_test*k1(k_test*(r_test + j*h)) for j in (-1, 0, 1)]
lap = (g[2] - 2*g[1] + g[0])/h**2 + (g[2] - g[0])/(2*h*r_test) - g[1]/r_test**2
assert abs(lap - k_test**2*g[1]) < 1e-5
assert abs(1e-4*k_test*k1(k_test*1e-4) - 1) < 1e-6

for n_cm in (1e18, 1e20):
    mu, k_nm = screening(n_cm*1e-21, mass, eps_r)
    ka = k_nm*a
    scr = grid_solve(lambda q: ka*k1(ka*q))[0]
    assert E0 < scr
    print(f"n = {n_cm:.0e} cm^-3: screening length {1/k_nm:.3f} nm, "
          f"mu - Ec {mu:.4f} eV")
    print(f"   screened ground level: {scr*unit:.4f} eV")

charge_scale = 0.1/burgers*e2_eps0/(2*np.pi*eps_r)
print(f"core charge 0.1 e per {burgers} nm, energy scale: {charge_scale:.4f} eV")
print(f"mean kinetic energy / gap: {-E_eV/gap:.4f}")
print(f"peak dilatation at mean radius: {100*p/defpot/r_nm:.2f} %")
print(f"thermal energy: {kT:.4f} eV; binding / thermal: {-E_eV/kT:.2f}")
print(f"field scale |E0|/(e mean radius): {-E_eV/r_nm*10:.2f} MV/cm")

# ---------- copper-like free-electron metal, rough inputs ----------
n_metal, b_metal, nu_metal = 85.0, 0.256, 0.34
E_F = h2_2me*(3*np.pi**2*n_metal)**(2/3)
mu_m, k_m = screening(n_metal, 1.0, 1.0)
assert abs(mu_m/E_F - 1) < 1e-3
assert abs(k_m/np.sqrt(1.5*e2_eps0*n_metal/E_F) - 1) < 1e-3
p_m = dipole(2*E_F/3, b_metal, nu_metal)
a_m = h2_2me/p_m
print("Copper-like free-electron metal, rough inputs:")
print(f"n {n_metal*1e21:.1e} cm^-3; b {b_metal} nm; nu {nu_metal}")
print(f"Fermi energy: {E_F:.3f} eV; D = 2E_F/3: {2*E_F/3:.3f} eV")
print(f"p: {p_m:.4f} eV nm; a: {a_m:.4f} nm; screening length: {1/k_m:.4f} nm")
print(f"ground level of p*cos(theta)/r from band bottom: {E0*p_m/a_m:.4f} eV")
print("verified")
```

Output:

```
Energies in units of 2mp^2/hbar^2, lengths in a = hbar^2/(2mp)
two-function energy: -0.08333
matrix energy, N = 15 radial functions, m = 0..12: -0.137525
matrix energy, N = 30 radial functions, m = 0..12: -0.137691
matrix energy, N = 60 radial functions, m = 0..12: -0.137734
matrix energy, N = 120 radial functions, m = 0..12: -0.137745
ratio of successive shifts on doubling N: 3.93
shift from m_max 12 to 8 at N = 60: 1.7e-16
ground level, extrapolated: -0.13775; kappa: 0.3711
ground level, independent grid: -0.13775
disagreement of the two methods: 1.4e-06
level minus posed -0.139: 0.00125 (0.90 %)
second even level, matrix: -0.04116; grid: -0.04116
mean radius: 3.951 a; mean potential: -0.2755
energy ratio when p is doubled (grid): 4.0001
In2O3 channel, rough inputs:
mass 0.2 m_e; D 5.0 eV; b 0.9 nm; nu 0.3
relative permittivity 9.0; gap 2.9 eV; T 300 K
p: 0.4093 eV nm; a: 0.4655 nm; energy unit: 0.8792 eV
ideal ground level: -0.1211 eV; mean radius: 1.839 nm
level with core smoothed over 0.225 nm: -0.1004 eV
level with core smoothed over 0.450 nm: -0.0840 eV
n = 1e+18 cm^-3: screening length 3.855 nm, mu - Ec -0.0169 eV
   screened ground level: -0.0968 eV
n = 1e+20 cm^-3: screening length 1.143 nm, mu - Ec 0.3914 eV
   screened ground level: -0.0332 eV
core charge 0.1 e per 0.9 nm, energy scale: 0.0356 eV
mean kinetic energy / gap: 0.0418
peak dilatation at mean radius: 4.45 %
thermal energy: 0.0259 eV; binding / thermal: 4.68
field scale |E0|/(e mean radius): 0.66 MV/cm
Copper-like free-electron metal, rough inputs:
n 8.5e+22 cm^-3; b 0.256 nm; nu 0.34
Fermi energy: 7.049 eV; D = 2E_F/3: 4.700 eV
p: 0.0928 eV nm; a: 0.4104 nm; screening length: 0.0553 nm
ground level of p*cos(theta)/r from band bottom: -0.0312 eV
verified
```
